# Reflection Approximation for Electron-Impact Dissociation and Fragment Kinetic Energy: a numerical check

```python
"""Reflection approximation for electron-impact dissociation, tested on H2 X -> b.

Result under test: with V1(R_e) = D1 + e, the kinetic-energy-release density is
    P(e) = |<F_e|chi_v>|^2  ~  chi_v(R_e)^2 / |V1'(R_e)|
chi_v : vibrational function in the initial potential V0, with energy E_v
F_e   : energy-normalized continuum function in the repulsive potential V1
D1    : dissociation limit of V1;  e : total kinetic energy release
Also tested: the leading correction, exact moments, and the shift of a node.
Atomic units inside; printed energies are in eV, lengths in bohr.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import airy
from pyscf import gto, scf, fci, ao2mo

EV = const.physical_constants["Hartree energy in eV"][0]
PROTON = const.m_p / const.m_e
MU = PROTON / 2


def build_h2(distance, basis):
    return gto.M(atom=[["H", (0, 0, -distance / 2)], ["H", (0, 0, distance / 2)]],
                 unit="Bohr", basis=basis, symmetry="D2h", verbose=0)


def two_electron_levels(distance, basis):
    """Full-CI electronic energies (no nuclear repulsion): singlet Ag, triplet B1u."""
    mol = build_h2(distance, basis)
    overlap = mol.intor("int1e_ovlp")
    core = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
    blocks, labels = [], []
    for block, irrep in zip(mol.symm_orb, mol.irrep_id):
        s, u = np.linalg.eigh(block.T @ overlap @ block)
        blocks.append(block @ (u / np.sqrt(s)))
        labels += [irrep % 10] * block.shape[1]
    orb, labels = np.hstack(blocks), np.array(labels)
    n = orb.shape[1]
    h = orb.T @ core @ orb
    eri = ao2mo.kernel(mol.intor("int2e", aosym="s8"), orb, compact=False)
    eri = eri.reshape(n, n, n, n)
    unit = np.eye(n)
    energies = []
    for sign, target, offset in ((1, 0, 0), (-1, 5, 1)):
        p, q = np.triu_indices(n, offset)
        keep = (labels[p] ^ labels[q]) == target
        p, q = p[keep], q[keep]
        a, b = p[:, None], q[:, None]
        direct = h[a, p] * unit[b, q] + unit[a, p] * h[b, q] + eri[a, p, b, q]
        swapped = h[a, q] * unit[b, p] + unit[a, q] * h[b, p] + eri[a, q, b, p]
        norm = np.where(p == q, np.sqrt(0.5), 1.0)
        matrix = (direct + sign * swapped) * norm[:, None] * norm
        energies.append(eigh(matrix, eigvals_only=True, subset_by_index=[0, 0])[0])
    return energies


def atom_energy(basis):
    mol = gto.M(atom="H 0 0 0", basis=basis, spin=1, verbose=0)
    core = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
    return eigh(core, mol.intor("int1e_ovlp"), eigvals_only=True)[0]


# ---- linear repulsive potential, harmonic ground state: order of the correction
def airy_overlap(lam, centre):
    t = np.linspace(-75, 75, 15001)
    scale = lam ** (1 / 3)
    gauss = np.exp(-0.5 * (centre[:, None] - scale * t) ** 2)
    return trapezoid(airy(t)[0] * gauss, t, axis=1)


xi = np.linspace(-8, 8, 321)
gauss0 = np.exp(-xi**2 / 2)
third = (3 * xi - xi**3) * gauss0
raw_error, corrected_error = [], []
for lam in (0.02, 0.01):
    amp = airy_overlap(lam, xi)
    assert abs(trapezoid(amp**2, xi) / np.sqrt(np.pi) - 1) < 1e-4
    raw_error.append(np.max(abs(amp - gauss0)))
    corrected_error.append(np.max(abs(amp - gauss0 + lam / 3 * third)))
raw_ratio = raw_error[0] / raw_error[1]
corrected_ratio = corrected_error[0] / corrected_error[1]
assert abs(raw_ratio - 2) < 0.1
assert abs(corrected_ratio - 4) < 0.5

# ---- potential curves of H2
BASIS = "cc-pvtz"
nodes_r = np.concatenate([np.arange(4, 25) / 10,
                          [2.6, 2.8, 3.0, 3.3, 3.6, 4, 4.5, 5, 6, 7, 8, 10, 12]])
levels = np.array([two_electron_levels(x, BASIS) for x in nodes_r])
el0, el1 = CubicSpline(nodes_r, levels[:, 0]), CubicSpline(nodes_r, levels[:, 1])


def v0(x):
    return el0(x) + 1 / x


def v1(x):
    return el1(x) + 1 / x


def slope1(x):
    return el1(x, 1) - 1 / x**2


D1 = float(v1(12.0))
assert abs(D1 - 2 * atom_energy(BASIS)) < 1e-4
mean_field = scf.RHF(build_h2(1.4, BASIS)).run()
assert abs(fci.FCI(mean_field).kernel()[0] - v0(1.4)) < 1e-6
large = two_electron_levels(1.4, "aug-cc-pvtz")
gap_large = large[1] - large[0]
release_large = large[1] + 1 / 1.4 - 2 * atom_energy("aug-cc-pvtz")

# ---- vibrational states (sinc grid), then a fine radial grid
dx = 0.04
x = 0.4 + dx * np.arange(1, 116)
diff = np.subtract.outer(np.arange(x.size), np.arange(x.size))
kinetic = np.where(diff == 0, np.pi**2 / 3,
                   2.0 * (-1.0) ** diff / np.where(diff == 0, 1, diff) ** 2)
e_vib, coef = np.linalg.eigh(kinetic / (2 * MU * dx**2) + np.diag(v0(x)))
step = 0.004
r = 0.4 + step * np.arange(2901)
chi = np.sinc((r[:, None] - x) / dx) @ coef[:, :2] / np.sqrt(dx)
chi[r > 5] = 0.0


def average(values, v=0):
    return step * np.sum(values * chi[:, v] ** 2)


assert abs(average(1.0) - 1) < 1e-6

# ---- energy-normalized continuum functions by Numerov integration
eps = np.linspace(0.01, 0.70, 691)
pot = v1(r) - D1
g = step**2 / 12 * 2 * MU * (eps - pot[:, None])
wave = np.zeros_like(g)
wave[1] = 1e-30
for i in range(1, r.size - 1):
    wave[i + 1] = (2 * (1 - 5 * g[i]) * wave[i] - (1 + g[i - 1]) * wave[i - 1]) / (1 + g[i + 1])
k = np.sqrt(2 * MU * eps)
f1, f2, phase = wave[-6], wave[-1], 5 * step * k
amplitude = np.sqrt(f1**2 + f2**2 - 2 * f1 * f2 * np.cos(phase)) / np.sin(phase)
wave *= np.sqrt(2 * MU / (np.pi * k)) / amplitude

overlap_v = step * wave.T @ chi
density = overlap_v[:, 0] ** 2
norm0 = trapezoid(density, eps)
norm1 = trapezoid(overlap_v[:, 1] ** 2, eps)
assert abs(norm0 - 1) < 2e-3 and abs(norm1 - 1) < 5e-3

# ---- reflection map and exact moments
inner = r < 5
assert np.all(slope1(r[inner]) < 0)
mapped = chi[inner, 0] ** 2 / abs(slope1(r[inner]))
reflected = np.interp(eps, pot[inner][::-1], mapped[::-1])
t_mean = e_vib[0] - average(v0(r))
mean_exact = trapezoid(eps * density, eps) / norm0
mean_reflected = trapezoid(eps * reflected, eps)
var_exact = trapezoid((eps - mean_exact) ** 2 * density, eps) / norm0
var_reflected = trapezoid((eps - mean_reflected) ** 2 * reflected, eps)
gap = v1(r) - v0(r)
var_gap = average(gap**2) - average(gap) ** 2
assert abs(mean_exact - mean_reflected - t_mean) < 3e-4
assert abs(var_exact / var_gap - 1) < 0.01
shifted = np.interp(eps - t_mean, eps, reflected)
miss = trapezoid(abs(density - reflected), eps) / 2
miss_shifted = trapezoid(abs(density - shifted), eps) / 2
assert miss_shifted < miss < 0.2


def peak(values):
    fine = np.linspace(eps[0], eps[-1], 30001)
    return fine[np.argmax(CubicSpline(eps, values)(fine))]


# ---- Airy form against the real continuum function near its turning point
j = int(np.argmax(density))
turn = brentq(lambda y: v1(y) - D1 - eps[j], 0.5, 5)
force = -slope1(turn)
airy_length = (2 * MU * force) ** (-1 / 3)
first_max = wave[np.argmax(np.diff(wave[:, j]) < 0), j]
airy_max = np.max(airy(np.linspace(-2, 0, 2001))[0]) / (airy_length * np.sqrt(force))
assert abs(first_max / airy_max - 1) < 0.08
r_mean = average(r)
width_b = np.sqrt(2 * (average(r**2) - r_mean**2))
lam_h2 = (airy_length / width_b) ** 3

# ---- node of the v=1 function and its image in the spectrum
r_node = brentq(CubicSpline(r, chi[:, 1]), 1.1, 2.0)
node_reflected = v1(r_node) - D1
node_exact = brentq(CubicSpline(eps, overlap_v[:, 1]),
                    node_reflected - 0.03, node_reflected + 0.06)
node_shift = (e_vib[1] - v0(r_node)) / 3
assert abs((node_exact - node_reflected) / node_shift - 1) < 0.2

# ---- slowly varying electronic amplitude is read at the reflection point
BETA = 0.5
factor = np.exp(BETA * (r - r_mean))
with_factor = (step * wave.T @ (factor * chi[:, 0])) ** 2
local = np.interp(eps, pot[inner][::-1], factor[inner][::-1] ** 2)
core = density > density.max() / 2
local_error = np.max(abs(with_factor[core] / density[core] / local[core] - 1))
assert local_error < 0.08

# ---- incident electron energy: constant-amplitude model, weight k_f/k_i
d0 = D1 - e_vib[0]
threshold_rows = []
for incident in (10.0, 12.0, 20.0):
    room = incident / EV - d0 - eps
    weight = np.sqrt(np.clip(room, 0, None) * EV / incident)
    total = trapezoid(weight * density, eps)
    mean = trapezoid(eps * weight * density, eps) / total
    open_part = trapezoid(np.where(room > 0, density, 0), eps)
    threshold_rows.append((incident, incident - d0 * EV, open_part, total, mean * EV))
means = [row[-1] for row in threshold_rows]
assert means[0] < means[1] < means[2] < mean_exact * EV

k_in = np.sqrt(2 * 12 / EV)
k_out = np.sqrt(2 * (12 / EV - d0 - mean_exact))
recoil = np.sqrt(mean_exact / PROTON) * (k_in + k_out) / 2
centrifugal = 12 / (2 * MU * r_mean**2)

print(f"linear model, lambda 0.02 -> 0.01: raw error ratio {raw_ratio:.3f}")
print(f"linear model, corrected error ratio {corrected_ratio:.3f}")
print(f"reduced mass of H2 nuclei: {MU:.3f} electron masses")
print(f"vertical gap at 1.4 bohr, cc-pVTZ: {(v1(1.4) - v0(1.4)) * EV:.3f} eV")
print(f"vertical gap at 1.4 bohr, aug-cc-pVTZ: {gap_large * EV:.3f} eV")
print(f"V1-D1 at 1.4 bohr, cc-pVTZ: {(v1(1.4) - D1) * EV:.3f} eV")
print(f"V1-D1 at 1.4 bohr, aug-cc-pVTZ: {release_large * EV:.3f} eV")
print(f"dissociation energy D1-E_0: {d0 * EV:.3f} eV")
print(f"vibrational spacing E_1-E_0: {(e_vib[1] - e_vib[0]) * EV:.4f} eV")
print(f"mean R in v=0: {r_mean:.4f} bohr; width b: {width_b:.4f} bohr")
print(f"turning point at spectral peak: {turn:.4f} bohr")
print(f"force F there: {force * EV:.3f} eV/bohr; Airy length a: {airy_length:.4f} bohr")
print(f"small parameter lambda=(a/b)^3: {lam_h2:.4f}")
print(f"first continuum maximum, numerical/Airy: {first_max / airy_max:.4f}")
print("map for v=0: R(bohr) chi^2(1/bohr) |V1'|(eV/bohr) e(eV) Prefl Pexact(1/eV)")
for point in (1.1, 1.2, 1.3, 1.4, 1.5, 1.6, 1.8):
    c2 = float(CubicSpline(r, chi[:, 0])(point)) ** 2
    sl, en = abs(slope1(point)), v1(point) - D1
    exact_here = float(CubicSpline(eps, density)(en))
    print(f"  {point:.1f} {c2:.4f} {sl * EV:.3f} {en * EV:.3f} "
          f"{c2 / sl / EV:.4f} {exact_here / EV:.4f}")
print(f"norm of numerical spectrum: v=0 {norm0:.5f}, v=1 {norm1:.5f}")
print(f"mean release, reflection: {mean_reflected * EV:.3f} eV")
print(f"mean release, numerical: {mean_exact * EV:.3f} eV")
print(f"mean vibrational kinetic energy v=0: {t_mean * EV:.4f} eV")
print(f"peak release, reflection: {peak(reflected) * EV:.3f} eV")
print(f"peak release, numerical: {peak(density) * EV:.3f} eV")
print(f"standard deviation, reflection: {np.sqrt(var_reflected) * EV:.3f} eV")
print(f"standard deviation, numerical: {np.sqrt(var_exact) * EV:.3f} eV")
print(f"standard deviation of V1-V0 in v=0: {np.sqrt(var_gap) * EV:.3f} eV")
print(f"misplaced probability, reflection: {miss:.4f}")
print(f"misplaced probability after shift by mean T: {miss_shifted:.4f}")
print(f"mean energy per H atom, numerical: {mean_exact * EV / 2:.3f} eV")
print(f"v=1 node: {r_node:.4f} bohr; reflected to {node_reflected * EV:.3f} eV")
print(f"v=1 spectral zero, numerical: {node_exact * EV:.3f} eV")
print(f"v=1 node shift: numerical {(node_exact - node_reflected) * EV:.4f} eV, "
      f"T_loc/3 {node_shift * EV:.4f} eV")
print(f"amplitude exp(beta R), beta={BETA} 1/bohr: max local error {local_error:.4f}")
print("constant-amplitude model: E_i(eV) cutoff(eV) open part, weight, mean e(eV)")
for row in threshold_rows:
    print("  {:.0f} {:.3f} {:.4f} {:.4f} {:.3f}".format(*row))
print(f"centrifugal energy for J'=3 at mean R: {centrifugal * EV:.4f} eV")
print(f"largest recoil shift per H atom at E_i=12 eV: {recoil * EV:.3f} eV")
print("done: every assertion held")
```

It prints:

```
linear model, lambda 0.02 -> 0.01: raw error ratio 2.009
linear model, corrected error ratio 3.992
reduced mass of H2 nuclei: 918.076 electron masses
vertical gap at 1.4 bohr, cc-pVTZ: 10.694 eV
vertical gap at 1.4 bohr, aug-cc-pVTZ: 10.592 eV
V1-D1 at 1.4 bohr, cc-pVTZ: 5.994 eV
V1-D1 at 1.4 bohr, aug-cc-pVTZ: 5.884 eV
dissociation energy D1-E_0: 4.429 eV
vibrational spacing E_1-E_0: 0.5166 eV
mean R in v=0: 1.4508 bohr; width b: 0.2374 bohr
turning point at spectral peak: 1.4408 bohr
force F there: 7.280 eV/bohr; Airy length a: 0.1267 bohr
small parameter lambda=(a/b)^3: 0.1522
first continuum maximum, numerical/Airy: 1.0191
map for v=0: R(bohr) chi^2(1/bohr) |V1'|(eV/bohr) e(eV) Prefl Pexact(1/eV)
  1.1 0.2376 13.568 9.063 0.0175 0.0195
  1.2 0.8049 11.020 7.840 0.0730 0.0904
  1.3 1.6918 9.155 6.836 0.1848 0.2160
  1.4 2.3343 7.754 5.994 0.3010 0.3116
  1.5 2.2160 6.670 5.275 0.3322 0.3046
  1.6 1.5064 5.805 4.652 0.2595 0.2192
  1.8 0.2917 4.497 3.630 0.0649 0.0570
norm of numerical spectrum: v=0 1.00000, v=1 1.00000
mean release, reflection: 5.773 eV
mean release, numerical: 5.907 eV
mean vibrational kinetic energy v=0: 0.1339 eV
peak release, reflection: 5.432 eV
peak release, numerical: 5.674 eV
standard deviation, reflection: 1.260 eV
standard deviation, numerical: 1.264 eV
standard deviation of V1-V0 in v=0: 1.264 eV
misplaced probability, reflection: 0.0594
misplaced probability after shift by mean T: 0.0286
mean energy per H atom, numerical: 2.953 eV
v=1 node: 1.4667 bohr; reflected to 5.502 eV
v=1 spectral zero, numerical: 5.755 eV
v=1 node shift: numerical 0.2528 eV, T_loc/3 0.2561 eV
amplitude exp(beta R), beta=0.5 1/bohr: max local error 0.0358
constant-amplitude model: E_i(eV) cutoff(eV) open part, weight, mean e(eV)
  10 5.571 0.4153 0.1104 4.500
  12 7.571 0.9018 0.3455 5.342
  20 15.571 1.0000 0.6936 5.822
centrifugal energy for J'=3 at mean R: 0.0845 eV
largest recoil shift per H atom at E_i=12 eV: 0.191 eV
done: every assertion held
```
